## Appendix: Expansion order and the inverse problem for an $M_C$ phase

### 1. Which order permits which phase

Let $\mathbf P=(P_1,P_2,P_3)$ be the polarisation along the pseudocubic axes, at fixed temperature and zero stress. The free-energy density $F$ has full cubic symmetry, so it is a polynomial in

$$s_1=\sum_i P_i^2,\qquad s_2=P_1^2P_2^2+P_2^2P_3^2+P_3^2P_1^2,\qquad s_3=P_1^2P_2^2P_3^2 .$$

Up to eighth order,

$$F=f(s_1)+(b_4+b_6s_1+b_8s_1^2)\,s_2+(d_6+d_8s_1)\,s_3+c_8s_2^2 .$$

Write $\mathbf P=P_s\mathbf n$ with $|\mathbf n|=1$, $u_i=n_i^2$, $q=s_2/P_s^4$ and $r=s_3/P_s^6$. On a sphere of fixed $P_s$, apart from a constant,

$$G=Aq+Dr+Cq^2,$$

$$A=b_4P_s^4+b_6P_s^6+b_8P_s^8,\qquad D=d_6P_s^6+d_8P_s^8,\qquad C=c_8P_s^8 .$$

An isolated minimum of $F$ at $\mathbf P\neq0$ is also an isolated minimum of $G$ on its sphere.

**Sixth order.** Here $b_8=d_8=c_8=0$, hence $C=0$. Raising $u_1$ and lowering $u_2$ by the same amount changes $G$ at the rate $(u_2-u_1)(A+Du_3)$, and the other pairs follow by permutation.

- If all $u_i$ are non-zero and distinct, stationarity demands $A+Du_k=0$ for every $k$. Then $A=D=0$ and $G$ is constant.
- If $u_2=0$ and $u_1\neq u_3$ are both non-zero, then $A=0$, and $G$ is constant along the whole circle $n_2=0$.
- If $u_1=u_2=u$ differs from $u_3=1-2u$ and all are non-zero, then $A=-Du$. The shift $u_1=u_2=u+\varepsilon$ changes $G$ by $D(1-3u)\varepsilon^2$ to second order, while $u_{1,2}=u\pm\varepsilon$ changes it by $-D(1-3u)\varepsilon^2$. The point is a saddle, or $G$ is constant.

Isolated minima with $\mathbf P\neq0$ therefore lie along $[001]$, $[011]$ or $[111]$ and their equivalents.

**Eighth order.** For $u_1=u_2=u$, stationarity off the axes reads $A+2Cq=-Du$. The two second-order changes become $(1-3u)[D+4C(1-3u)]\varepsilon^2$ and $-D(1-3u)\varepsilon^2$. Both are positive if $D(1-3u)<0$ and $C>|D|/(4|1-3u|)$. This gives $M_A$ for $0<u<1/3$ and $M_B$ for $1/3<u<1/2$. The $M_C$ case, $n_2=0$, is solved in Section 3. A choice of $f$ that cancels the radial force and has large enough radial curvature turns each of these into a minimum in $\mathbf P$.

**Triclinic phases.** If all $u_i$ are non-zero and distinct, $q$ and $r$ are local coordinates on the sphere. Tenth order adds one new angular term, $Hqr$. The Hessian in $(q,r)$ then has determinant $-H^2$, a saddle for $H\neq0$. For $H=0$, stationarity requires $D=0$, and $G$ does not depend on $r$. Twelfth order supplies $r^2$, and $G=(q-q_0)^2+(r-r_0)^2$ has an isolated minimum at any such point $(q_0,r_0)$.

### 2. The problem

Consider a single-domain crystal of Pb(Mg$_{1/3}$Nb$_{2/3}$)O$_3$–PbTiO$_3$ with 33 percent PbTiO$_3$, taken to be in the $M_C$ phase with $\mathbf P$ in the (010) plane. The following readings are made for this exercise and rounded as data are. Their errors are independent standard errors.

| Reading | Value | Error |
|---|---|---|
| $P_s$ (C/m²) | 0.40 | 0.01 |
| Angle $\theta_0$ of $\mathbf P$ from $[001]$ towards $[100]$ (degrees) | 28 | 1 |
| $\chi_a$, field in (010) and normal to $\mathbf P$ | 5200 | 200 |
| $\chi_b$, field along $[010]$ | 8600 | 400 |

Each susceptibility is defined by $\delta P=\varepsilon_0\chi\,\delta E$ along the field. The model is the eighth-order $G$ with the length of $\mathbf P$ held fixed, so that the whole response is rotation. Find $A$, $C$, $D$ and $c_8$, and the energies of $[001]$ and $[101]$ above the minimum.

### 3. Inversion

In the (010) plane $\mathbf n=(\sin\theta,0,\cos\theta)$, so $r=0$ and $q=\tfrac14\sin^2 2\theta$. Off the symmetry axes, $dG/d\theta=0$ gives

$$q_0=\tfrac14\sin^22\theta_0=-\frac{A}{2C}.$$

Since $dq/d\theta=\tfrac12\sin4\theta$, the in-plane stiffness is

$$K_a=\frac{d^2G}{d\theta^2}=\tfrac12C\sin^24\theta_0 .$$

For a tilt $\varphi$ towards $[010]$, $r=q_0\varphi^2$ to second order. The change of $q$ contributes nothing at this order because $A+2Cq_0=0$. Hence

$$K_b=2Dq_0=\tfrac12D\sin^22\theta_0 .$$

Mirror symmetry removes the mixed term in $\theta$ and $\varphi$. Minimising $G-\mathbf E\cdot\mathbf P$ for a weak field normal to $\mathbf P$ gives a rotation $P_sE/K$, so $K=P_s^2/(\varepsilon_0\chi)$. Solving for the coefficients,

$$C=\frac{2P_s^2}{\varepsilon_0\chi_a\sin^24\theta_0},\qquad A=-\frac{P_s^2}{4\varepsilon_0\chi_a\cos^22\theta_0},\qquad D=\frac{2P_s^2}{\varepsilon_0\chi_b\sin^22\theta_0},\qquad c_8=\frac{C}{P_s^8}.$$

The data give $C>0$ and $D>0$. Completing the square,

$$G=C(q-q_0)^2+Dr-Cq_0^2 ,$$

and $r\ge0$, so the $M_C$ directions are the lowest on the entire sphere. At $[001]$ $q=0$ and at $[101]$ $q=\tfrac14$, which gives the energies above the minimum

$$\Delta_T=\frac{K_a}{32}\tan^22\theta_0,\qquad \Delta_O=\frac{K_a}{32}\cot^22\theta_0 .$$

### 4. Errors

To first order, independent errors in the readings give

$$\left(\frac{\sigma_X}{X}\right)^2=\left(p\,\frac{\sigma_P}{P_s}\right)^2+\left(a\,\frac{\sigma_{\chi_a}}{\chi_a}\right)^2+\left(b\,\frac{\sigma_{\chi_b}}{\chi_b}\right)^2+\left(t\,\sigma_\theta\right)^2 ,$$

with $\sigma_\theta$ in radians. Here $p$, $a$ and $b$ are the exponents of $P_s$, $\chi_a$ and $\chi_b$ in $X$, and $t=\partial\ln|X|/\partial\theta_0$.

| $X$ | $p$ | $a$ | $b$ | $t$ |
|---|---|---|---|---|
| $A$ | 2 | −1 | 0 | $4\tan2\theta_0$ |
| $C$ | 2 | −1 | 0 | $-8\cot4\theta_0$ |
| $D$ | 2 | 0 | −1 | $-4\cot2\theta_0$ |
| $c_8$ | −6 | −1 | 0 | $-8\cot4\theta_0$ |
| $\Delta_T$ | 2 | −1 | 0 | $8/\sin4\theta_0$ |
| $\Delta_O$ | 2 | −1 | 0 | $-8/\sin4\theta_0$ |

The results are:

| Quantity | Value | Standard error |
|---|---|---|
| $A$ (J/cm³) | −2.78 | 0.34 |
| $C$ (J/cm³) | 8.08 | 0.68 |
| $D$ (J/cm³) | 6.11 | 0.51 |
| $c_8$ (J m¹³/C⁸) | 1.23 × 10¹⁰ | 2.0 × 10⁹ |
| $\Delta_T$ (J/cm³) | 0.239 | 0.039 |
| $\Delta_O$ (J/cm³) | 0.0494 | 0.0081 |

The polarisation reading is the largest source of error in $c_8$, and the angle is the largest in $\Delta_T$. For the angle, the linear term in $\Delta_T$ is 15.1 percent. Half the difference of $\ln\Delta_T$ between $\theta_0+\sigma_\theta$ and $\theta_0-\sigma_\theta$, computed without linearising, is 15.1 percent.

The errors of $A$ and $C$ are correlated, since both coefficients use $P_s$, $\chi_a$ and $\theta_0$. Computing $\Delta_T=A^2/(4C)$ as if they were independent would give a relative error of 25.7 percent instead of the correct 16.3 percent.

The readings at one state determine $A$ and $D$, which are sums over several orders, but they do not separate $b_4$, $b_6$, $b_8$ or $d_6$, $d_8$. They do isolate $c_8$. With $c_8=0$, an off-axis angle in the (010) plane would require $A=0$ and hence $K_a=0$. Within the model, the finite positive $\chi_a$ at this angle thus requires $c_8>0$, the eighth-order term that stabilises the $M_C$ phase.